# Debye lattice heat capacity: two derivations and a copper line

A crystal of $N$ atoms with Debye temperature $\theta$ has, in the Debye model, the lattice heat capacity

$$
C=\frac{12\pi^4}{5}\,N k_B\left(\frac{T}{\theta}\right)^3 \quad (T\ll\theta),
\qquad
C=3Nk_B\left[1-\frac{1}{20}\left(\frac{\theta}{T}\right)^2+\dots\right] \quad (T\gg\theta).
$$

Here $C$ is the derivative of the vibrational energy $U$ with respect to $T$ at fixed volume, in joules per kelvin for the whole crystal. The first form means that the ratio of its two sides tends to 1 as $T/\theta\to0$. In the second, the dots stand for terms of order $(\theta/T)^4$ and higher.

Two dimensionless variables recur:

$$
u=\frac{\theta}{T},\qquad x=\frac{\hbar\omega}{k_BT}.
$$

## The common model

The atoms vibrate harmonically, so the motion splits into $3N$ independent oscillators. In the Debye model the frequency of each acoustic branch is proportional to the length of the wavevector along any fixed direction. The wavevectors with frequency below $\omega$ then fill a volume proportional to $\omega^3$. Allowed wavevectors have uniform density, so the number of modes below $\omega$ also grows as $\omega^3$.

A common cut-off $\omega_D$ is chosen so that the count ends at $3N$. The count and its derivative, the density of modes, are

$$
\mathcal N(\omega)=3N\left(\frac{\omega}{\omega_D}\right)^3,
\qquad
g(\omega)=\frac{9N\omega^2}{\omega_D^3}\quad(0\le\omega\le\omega_D).
$$

The Debye temperature is defined by $k_B\theta=\hbar\omega_D$. At the cut-off, therefore, $x=u$. The cut-off is held fixed when $T$ changes.

## Route 1: add up the heat capacities of the modes

### Step 1: one mode

A mode of frequency $\omega$ holds on average $1/(e^x-1)$ phonons. Its thermal energy is $\hbar\omega/(e^x-1)$. Since $dx/dT=-x/T$, its heat capacity is

$$
c(\omega)=\hbar\omega\,\frac{e^x}{(e^x-1)^2}\,\frac{x}{T}
=k_B\,\frac{x^2e^x}{(e^x-1)^2}.
$$

The zero-point energy $\hbar\omega/2$ does not depend on $T$ and drops out.

### Step 2: all modes

Multiply by $g(\omega)$ and integrate. With $\omega=\omega_D\,x/u$, the measure becomes $g\,d\omega=9N x^2dx/u^3$. Hence

$$
C=\frac{9Nk_B}{u^3}\int_0^u\frac{x^4e^x}{(e^x-1)^2}\,dx .
$$

This is the full Debye heat capacity. The two limits follow from two treatments of the integral.

### Step 3: low temperature

As $T/\theta\to0$, the upper limit $u$ goes to infinity. Differentiating the geometric series for $1/(e^x-1)$ gives

$$
\frac{e^x}{(e^x-1)^2}=\sum_{k=1}^{\infty}k\,e^{-kx}\qquad(x>0).
$$

All terms are positive, so sum and integral may be exchanged:

$$
\int_0^\infty\frac{x^4e^x}{(e^x-1)^2}dx
=\sum_{k=1}^\infty k\,\frac{4!}{k^5}
=24\sum_{k=1}^\infty\frac1{k^4}
=24\cdot\frac{\pi^4}{90}=\frac{4\pi^4}{15}.
$$

Multiplication by $9Nk_B/u^3$ gives

$$
C\simeq\frac{12\pi^4}{5}Nk_B\left(\frac T\theta\right)^3 .
$$

The part added by moving the upper limit from $u$ to infinity is positive and obeys

$$
\int_u^\infty\frac{x^4e^x}{(e^x-1)^2}dx
\le\frac{e^{-u}\,(u^4+4u^3+12u^2+24u+24)}{(1-e^{-u})^2}.
$$

It vanishes faster than any power of $T/\theta$. Because it is positive, the cubic law is an upper bound on the Debye heat capacity at every temperature.

### Step 4: high temperature

Now $u$ is small, and so is every $x$ in the integral. Write the mode function as

$$
\frac{x^2e^x}{(e^x-1)^2}=\left[\frac{x/2}{\sinh(x/2)}\right]^2 .
$$

The expansion of the hyperbolic sine is

$$
\frac{\sinh(x/2)}{x/2}=1+\frac{x^2}{24}+\frac{x^4}{1920}+\dots
$$

Its square is $1+x^2/12+x^4/360+\dots$, and the reciprocal of that square is

$$
\frac{x^2e^x}{(e^x-1)^2}=1-\frac{x^2}{12}+\frac{x^4}{240}-\dots
$$

Multiply by $x^2$ and integrate term by term:

$$
C=\frac{9Nk_B}{u^3}\left[\frac{u^3}{3}-\frac{u^5}{60}+\frac{u^7}{1680}-\dots\right]
=3Nk_B\left[1-\frac{u^2}{20}+\frac{u^4}{560}-\dots\right].
$$

The first two terms are the stated high-temperature form. The singularities of the mode function nearest to $x=0$ lie at $x=\pm2\pi i$, so the series converges for $u<2\pi$, that is, for $T>\theta/(2\pi)$.

## Route 2: a sum over thermal frequencies

This route starts from the partition function. It turns the energy into a sum over an integer $n$, and integrates over the mode spectrum before either limit is taken.

### Step 1: one mode

The levels $(j+\tfrac12)\hbar\omega$, with $j=0,1,2,\dots$, give the partition function $Z=1/[2\sinh(x/2)]$. The mean energy, zero-point part included, is

$$
e=-\frac{\partial\ln Z}{\partial(1/k_BT)}=k_BT\,\frac x2\coth\frac x2 .
$$

Euler's product for the hyperbolic sine is

$$
\sinh\frac x2=\frac x2\prod_{n=1}^\infty\left(1+\frac{x^2}{4\pi^2n^2}\right).
$$

Take its logarithm, differentiate with respect to $x$, and multiply by $x$. The result is

$$
\frac{e}{k_BT}=1+2\sum_{n=1}^{\infty}\frac{x^2}{x^2+4\pi^2n^2}.
$$

The 1 is the classical energy in units of $k_BT$. The sum is the quantum correction.

### Step 2: all modes

Let $w=\omega/\omega_D$ and $s_n=2\pi nT/\theta$. Then $x=uw$, and each term of the sum becomes $w^2/(w^2+s_n^2)$. The fraction of modes in $dw$ is $3w^2dw$. The spectral average of one term is therefore

$$
\Phi(s)=3\int_0^1\frac{w^4}{w^2+s^2}\,dw
=1-3s^2+3s^3\arctan\frac1s ,
$$

and the total energy is

$$
U=3Nk_BT\left[1+2\sum_{n=1}^\infty\Phi(s_n)\right].
$$

Each $s_n$ is proportional to $T$, so the derivative of $T\,\Phi(s_n)$ with respect to $T$ equals $\Psi(s_n)$, where

$$
\Psi(s)=\frac{d}{ds}\left[s\Phi(s)\right]
=1-9s^2+12s^3\arctan\frac1s-\frac{3s^4}{1+s^2}.
$$

Hence

$$
C=3Nk_B\left[1+2\sum_{n=1}^\infty\Psi(s_n)\right].
$$

Differentiation term by term is allowed: $\Phi\le3/(5s^2)$ and $|s\Phi'|\le6/(5s^2)$, so the differentiated series converges uniformly above any positive temperature.

### Step 3: high temperature

Differentiate under the integral and set $y=w^2/s^2$:

$$
\Psi(s)=-3\int_0^1w^2\,\frac{y(1-y)}{(1+y)^2}\,dw .
$$

For $y\ge0$ the fraction $(1-y)/(1+y)^2$ lies between $1-3y$ and 1. This follows from two identities whose right sides are non-negative:

$$
(1+y)^2-(1-y)=3y+y^2,\qquad
(1-y)-(1-3y)(1+y)^2=5y^2+3y^3 .
$$

Integration over $w$ then encloses $\Psi$:

$$
-\frac{3}{5s^2}\le\Psi(s)\le-\frac{3}{5s^2}+\frac{9}{7s^4}.
$$

Insert $s_n=2\pi n/u$ and use

$$
\sum_{n=1}^\infty\frac1{(2\pi n)^2}=\frac1{24},\qquad
\sum_{n=1}^\infty\frac1{(2\pi n)^4}=\frac1{1440}.
$$

The heat capacity is enclosed as well:

$$
1-\frac{u^2}{20}\;\le\;\frac{C}{3Nk_B}\;\le\;1-\frac{u^2}{20}+\frac{u^4}{560}.
$$

This proves the high-temperature form. It also gives an error bound: the two-term formula is never too high, and it falls short by at most $u^4/560$ in units of $3Nk_B$.

### Step 4: low temperature

Now the points $s_n$ lie close together, with spacing $h=2\pi T/\theta$. The Euler–Maclaurin formula compares the sum with an integral. For a smooth function $f$ on $[0,\infty)$ that decays together with its derivatives, whose integral converges, and whose sixth derivative is absolutely integrable,

$$
\frac{f(0)}2+\sum_{n=1}^\infty f(n)=\int_0^\infty f\,dn-\frac{f'(0)}{12}+\frac{f'''(0)}{720}-\frac{f^{(5)}(0)}{30240}+R .
$$

The remainder $R$ is bounded by a constant times $\int_0^\infty|f^{(6)}|\,dn$. Set $f(n)=\Psi(hn)$. Since $\Psi(0)=1$, twice the left side is $C/(3Nk_B)$.

The right side needs three facts.

- **The integral vanishes.** It equals $\frac1h\left[s\Phi(s)\right]_0^\infty$. The bracket is zero at both ends, because $0\le s\Phi\le3/(5s)$ at large $s$.
- **One odd power appears at small $s$.** With $\arctan(1/s)=\pi/2-\arctan s$, the function reads $\Psi=1-9s^2+6\pi s^3+(\text{even powers from }s^4)$. So $\Psi'(0)=0$, $\Psi'''(0)=36\pi$ and $\Psi^{(5)}(0)=0$.
- **The remainder is of order $h^5$.** Six derivatives of $\Psi(hn)$ give $h^6$, and the integral over $n$ gives back $1/h$.

Thus

$$
\frac{C}{3Nk_B}=2\cdot\frac{36\pi h^3}{720}+O(h^5)=\frac{\pi h^3}{10}+O(h^5).
$$

With $h=2\pi T/\theta$, the leading term is $\frac{4\pi^4}{5}(T/\theta)^3$. Multiplication by $3Nk_B$ gives

$$
C\simeq\frac{12\pi^4}{5}Nk_B\left(\frac T\theta\right)^3 ,
$$

in agreement with Route 1.

## What each route assumes

**Both routes** use the common model:

- harmonic vibrations in thermal equilibrium at fixed volume;
- a density of modes proportional to $\omega^2$ up to one cut-off, with $3N$ modes in total;
- a cut-off that does not depend on temperature;
- a crystal large enough for the mode sum to be an integral. In the cubic law this limit is taken before $T\to0$.

The electrons' heat capacity is a separate term and is not part of $C$.

**Route 1** further takes the Bose–Einstein occupation of a mode as known. Its low-temperature step uses the value of $\sum1/k^4$. Its high-temperature step uses a Taylor series that requires $T>\theta/(2\pi)$ for convergence. In return, it shows that the error of the cubic law is exponentially small in $\theta/T$.

**Route 2** further takes the oscillator levels and Euler's product as known. Its low-temperature step needs $\Psi$ to be smooth down to $s=0$, and it bounds the error by a multiple of $(T/\theta)^5$, which is weaker than the bound of Route 1. Its high-temperature step needs no convergent series in $u$, and its two-sided bound holds at every temperature.

## A copper line at 400 K

The compiled Debye temperature of copper is 343 K (Wikipedia; temperature not stated). This value is used at all temperatures below. The table gives $C/(3Nk_B)$ from the full Debye integral and from the two limiting forms.

| $T$ (K) | $T/\theta$ | full integral | cubic law | two-term form |
|---|---|---|---|---|
| 20 | 0.0583 | 0.01545 | 0.01545 | −13.71 |
| 50 | 0.146 | 0.1998 | 0.2414 | −1.353 |
| 100 | 0.292 | 0.5920 | 1.931 | 0.4118 |
| 200 | 0.583 | 0.8671 | 15.45 | 0.8529 |
| 400 | 1.17 | 0.9642 | 123.6 | 0.9632 |

At 20 K the cubic law differs from the full integral by 0.015 %. At 400 K the two-term form differs from it by 0.098 %. The negative entries in the last column show the two-term form used outside its range.

### Heat capacity per mass

At 400 K the correction $u^2/20$ is 3.68 %. With an atomic mass $m$ of 63.546 amu, the lattice heat capacity per mass is

$$
\frac{C}{Nm}=\frac{3k_B}{m}\left(1-\frac{u^2}{20}\right),
$$

which gives 378 J/(kg K). The classical value $3k_B/m$ is 393 J/(kg K).

### Heat needed for a temperature rise

Integrating the two-term form from $T_1$ to $T_2$ gives the heat taken up by the lattice:

$$
Q=3Nk_B\left[T_2-T_1-\frac{\theta^2}{20}\left(\frac1{T_1}-\frac1{T_2}\right)\right].
$$

For a line segment of 10¹⁰ atoms heated from 400 K to 450 K, this is 2.00 × 10⁻¹¹ J. The classical estimate $3Nk_B(T_2-T_1)$ is 2.07 × 10⁻¹¹ J, which is 3.38 % higher.

For a small temperature rise without heat loss, the lattice warms by $\Delta T=Q/C$. Using $3Nk_B$ in place of $C$ multiplies the computed rise by $C/(3Nk_B)$. At 400 K this factor is 0.963 in the two-term form, so the classical heat capacity understates the rise.